# When do oxide fronts growing from parallel lines meet?

## Question

I am stuck on an exercise about growing a gate oxide on a layered crystal. The flat crystal plane is inert, so the oxide does not start there. It starts on parallel lines, for example step edges, which are 40 nm apart. From each line the oxide grows outward at 0.1 nm per cycle. I am asked to show that neighbouring fronts meet after 200 cycles.

My attempt was to divide the distance by the speed, 40 nm / (0.1 nm per cycle), which gives 400 cycles. That is twice the stated answer. I suspect that the factor of two comes from there being two fronts, but I would like to see it done properly, including what has to be assumed.

Two further things bother me. On an ordinary reactive surface, 200 cycles at 0.1 nm would give a 20 nm film. Do I have a 20 nm film here as well when the fronts meet? And real step edges are surely not all 40 nm apart, so how much does the answer depend on that?

## Answer

Your 400 cycles is the time one front would need to cross the whole gap alone. Here the gap is eaten away from both sides.

### The meeting time

Let $L$ be the distance between neighbouring lines and $g$ the distance that each front advances along the plane in one cycle. The words "grows outward at 0.1 nm per cycle" are read as a statement about each front separately, so $g=0.1$ nm. I also assume that

- the lines are straight, parallel and of negligible width;
- oxide starts on every line in the first cycle and spreads to both sides;
- $g$ stays the same from cycle to cycle;
- nothing starts on the plane between the lines.

Measure $x$ along the plane, at right angles to the lines, and put two neighbours at $x=0$ and $x=L$. After $n$ cycles the front from the left line has moved right by $gn$, and the front from the right line has moved left by the same amount:

$$x_\text{left}=gn,\qquad x_\text{right}=L-gn .$$

The strip still bare between them has the width

$$x_\text{right}-x_\text{left}=(L-gn)-gn=L-2gn .$$

It shrinks by $2g=0.2$ nm per cycle, although each front moves by only 0.1 nm. The fronts touch when the width is zero:

$$L-2gN=0\quad\Longrightarrow\quad N=\frac{L}{2g}=\frac{40\ \text{nm}}{2\times 0.1\ \text{nm}}=200 .$$

At that moment each front has travelled $gN=20$ nm, so they meet midway. One cycle earlier the bare width is $40-2\times0.1\times199=0.2$ nm, so the gap is indeed open after 199 cycles and closed after 200.

Growth comes in whole cycles. If $L/(2g)$ is not an integer, the gap closes during the next whole cycle, and $N$ is rounded up.

If the 0.1 nm had meant the closing speed of the pair, the bare width would be $L-gn$ and the answer would be 400. The wording "outward from the lines" points to the speed of each front.

### What the film looks like at that moment

The meeting time needs only the motion of the oxide's foot along the plane. The thickness needs one more assumption: that the oxide surface advances by the same $g$ along its own normal, whichever way it faces.

In one cycle, the oxide then takes in every point above the plane that lies within a distance $g$ of the existing oxide. After $n$ cycles it fills all points within

$$r=gn$$

of a line. To see this, take a point at a distance of at most $gn$ from the line. The straight path to it can be cut into $n$ pieces no longer than $g$, and each cycle covers one more piece. Conversely, $n$ steps of length at most $g$ cannot lead further than $gn$. Each line therefore carries a half cylinder of radius $r$, with height

$$h(x)=\sqrt{r^2-x^2}\qquad (|x|\le r)$$

at a distance $x$ from the line.

At the meeting, $r=L/2=20$ nm. The film is 20 nm thick on the lines, but at the seam midway between them the height is $\sqrt{20^2-20^2}=0$. So the answer to your second question is no: the film has its 20 nm on the lines alone.

The mean thickness follows from the cross-section. One half disc of area $\pi r^2/2$ belongs to each length $L$ of the plane, and therefore

$$\bar h=\frac{1}{L}\,\frac{\pi r^2}{2}=\frac{\pi}{2L}\left(\frac{L}{2}\right)^2=\frac{\pi L}{8}=15.7\ \text{nm}.$$

A mean thickness of this size says nothing about whether the film is closed. The same amount of oxide in a flat layer would cover the plane well, whereas here the seam has no cover at all.

### How many more cycles give a usable thickness?

After the meeting, the two half cylinders overlap. The height at any point is set by the nearer line, because $\sqrt{r^2-x^2}$ falls as $x$ grows. The point furthest from its nearest line is the midpoint, so the film is thinnest there. With $x=L/2$, the seam thickness is

$$t=\sqrt{(gn)^2-\left(\frac{L}{2}\right)^2}\qquad \left(n\ge \frac{L}{2g}\right).$$

After 201 cycles, $gn=20.1$ nm and

$$t=\sqrt{20.1^2-20^2}\ \text{nm}=\sqrt{404.01-400}\ \text{nm}=2.0\ \text{nm}.$$

One cycle of 0.1 nm has raised the seam by 2 nm. This does not contradict the growth rate. Near the seam the two oxide walls are almost vertical and face each other. Each moves sideways by about 0.1 nm, and the point where they cross climbs much faster than either wall moves.

The size of the jump follows by factorising. Let $m=n-L/(2g)$ be the number of cycles since the meeting, so that $gn=L/2+gm$. Then

$$t^2=\left(gn-\frac L2\right)\left(gn+\frac L2\right)=gm\,(L+gm)\approx gmL\qquad (gm\ll L),$$

and hence $t\approx\sqrt{gLm}$. For $m=1$ this is $\sqrt{0.1\times40}$ nm $=2.0$ nm. As long as $gm\ll L$, the seam therefore rises as the square root of the number of extra cycles, steeply at first and then more slowly.

Suppose that at least $t=5$ nm is wanted everywhere. Solving the seam formula for $n$ gives

$$(gn)^2\ge \left(\frac L2\right)^2+t^2\quad\Longrightarrow\quad n\ge\frac{1}{g}\sqrt{\left(\frac L2\right)^2+t^2}=\frac{\sqrt{400+25}}{0.1}\approx 206.2 ,$$

so 207 cycles are needed. The seam is 4.94 nm thick after 206 cycles and 5.34 nm after 207. In this model, seven cycles turn a film that just touches into one with 5 nm at its thinnest place. The film on the lines is then 20.7 nm thick, so the 5 nm has been bought with a much thicker film elsewhere.

The opposite limit is long growth, $gn\gg L/2$. Expanding the root,

$$t=gn\sqrt{1-\frac{L^2}{4(gn)^2}}\approx gn-\frac{L^2}{8gn}.$$

The difference in height between line and seam is then about $L^2/(8gn)$, which tends to zero. The film slowly forgets where it started and approaches the flat film of thickness $gn$ that you had in mind.

These thicknesses can be checked without assuming the half-cylinder formula. I let the profile of one line grow numerically, cycle by cycle, by 0.1 nm along a finite set of directions. This gave a mean thickness of 15.70 nm at the meeting, against 15.71 nm from the formula, and a seam of 5.33 nm after 207 cycles, against 5.34 nm.

### Late starts, wide lines and a different rate

Suppose that the two lines stay bare for $d_1$ and $d_2$ cycles before growth begins. Once both are active, their fronts have travelled $g(n-d_1)$ and $g(n-d_2)$. They meet when these distances add up to $L$:

$$g(N-d_1)+g(N-d_2)=L\quad\Longrightarrow\quad N=\frac{L}{2g}+\frac{d_1+d_2}{2}.$$

If one line is 30 cycles late, the meeting moves from 200 to $200+15=215$ cycles. If both are 30 cycles late, it moves to 230. A delay on one line counts half, because the other front keeps working in the meantime.

The formula requires that the later line has started before the meeting. Let $d_2$ be the longer delay. The condition $N\ge d_2$ reads

$$\frac{L}{2g}+\frac{d_1+d_2}{2}\ge d_2\quad\Longleftrightarrow\quad d_2-d_1\le\frac{L}{g}=400 .$$

If the difference is larger, the early front crosses the whole gap alone and arrives after $d_1+L/g$ cycles. With $d_1=0$ this is 400 cycles, which is the situation that your division describes.

If each line is really a strip of width $w$ that is covered from the start, the distance to be closed is $L-w$. For $w=2$ nm this gives $(40-2)/0.2=190$ cycles.

The growth per cycle enters inversely. With $L$ held at 40 nm, $g=0.09$ nm gives $40/0.18=222.2$, so the gap closes in cycle 223. With $g=0.11$ nm, $40/0.22=181.8$, and it closes in cycle 182.

### Uneven spacing

Uneven spacing, the subject of your third question, can change the answer a great deal. Every gap has its own closing time: a gap of width $G$ closes after $G/(2g)$ cycles. The plane as a whole is covered when the widest gap has closed, so the mean spacing does not decide the matter.

After $n$ cycles, a gap $G$ still has a bare width $G-2gn$ if this is positive, and none otherwise. The bare fraction of the plane is therefore the mean of this leftover width divided by the mean gap.

**Moderate spread.** Let the gaps be spread evenly between 30 and 50 nm, so that the mean is still 40 nm. After 200 cycles, $2gn=40$ nm, and the gaps wider than 40 nm remain open. Write $G=40\ \text{nm}+u$. The probability density is $1/(20\ \text{nm})$, and the mean leftover width is

$$\int_0^{10}\frac{u\,du}{20}=\frac{1}{20}\,\frac{10^2}{2}=2.5\ \text{nm}.$$

The bare fraction is $2.5/40=6.25\,\%$. A gap of 50 nm closes after $50/0.2=250$ cycles.

**Fully random lines.** Now let the lines be parallel but placed independently at random, with an average distance $L$. A point is bare after $n$ cycles if there is no line within $r=gn$ on either side of it, that is, if a stretch of length $2r$ contains no line. Divide this stretch into $k$ short pieces. Each contains a line with probability $2r/(Lk)$, so all are empty with probability

$$\left(1-\frac{2r}{Lk}\right)^k\;\longrightarrow\; e^{-2r/L}\qquad(k\to\infty).$$

The bare fraction is thus

$$f(n)=e^{-2gn/L}.$$

For small $n$ this is about $1-2gn/L$, the same as for regular lines, because few fronts have met yet. Later the two cases part. In regular lines no length is wasted until all gaps close together. In random lines the narrow gaps close early, their fronts stop contributing, and the wide gaps are left over.

At $n=200$ the exponent is $-2\times20/40=-1$, and $f=e^{-1}=36.8\,\%$. More than a third of the plane is bare at the moment when the regular array would be closed. To bring the bare fraction down to 1 %, we need

$$e^{-2gn/L}\le\frac1{100}\quad\Longrightarrow\quad n\ge\frac{L}{2g}\ln 100=200\times4.605\approx 921.03 ,$$

which means 922 cycles. For an unlimited random array there is no cycle after which the plane is sure to be closed, since arbitrarily wide gaps can occur.

### If the plane is not quite inert

Oxide may also start at point defects between the lines. Let there be $p$ such nuclei per unit area, placed at random and active from the first cycle. On the plane, each covers a disc of radius $r=gn$. A given point escapes them all if a disc of area $\pi r^2$ around it contains no nucleus. By the same argument as for random lines, with area in place of length, this has the probability $e^{-\pi p r^2}$.

For regular lines before the meeting, a fraction $1-2gn/L$ of the plane has not been reached from the lines. The nuclei are placed independently of the lines, so the probabilities multiply:

$$f(n)=\left(1-\frac{2gn}{L}\right)e^{-\pi p (gn)^2}\qquad\left(n\le\frac{L}{2g}\right).$$

Take $p=10^{11}\ \text{cm}^{-2}$ as a round value. Since $1\ \text{cm}^2=10^{14}\ \text{nm}^2$, this is $10^{-3}\ \text{nm}^{-2}$. After 100 cycles, $gn=10$ nm and $\pi p(gn)^2=0.314$. The lines alone would leave 50 % bare; with the nuclei it is $0.50\times e^{-0.314}=36.5\,\%$.

On the seam itself, the probability that no nucleus has arrived by cycle 200 is $e^{-\pi\times10^{-3}\times 400}=28.5\,\%$. The rest of the seam, more than two thirds of its length, has already been covered from nuclei. Additional oxide cannot uncover anything, so with regular lines 200 cycles remains the latest closing time. Nuclei would help most where the lines are far apart.

### How this compares with a real deposition

A real process of this kind is the deposition of alumina from trimethylaluminium and water, near 470 K, on graphite or molybdenum disulphide. The perfect basal plane offers few sites for the chemical reaction, and oxide starts preferentially at step edges and defects. A growth of about 0.1 nm per cycle is a rough typical value. The spacing of 40 nm is set by the exercise and suits a densely stepped surface; good cleaved crystals can have much wider terraces. If oxide starts only at the step edges, the number of cycles rises in proportion to the width. Where defects on the terrace lie much closer together than the step edges, most of the terrace is covered from the defects, and its width then matters little.

As you suspected, real step edges need not be evenly spaced, and this can matter more than a modest change in the growth rate. For the values chosen above, a 10 % change in growth per cycle, such as a change of temperature might cause, moves the meeting by about 20 cycles. A spread of spacings from 30 to 50 nm allows gaps that last until cycle 250, and fully random lines leave 36.8 % bare at cycle 200.

The last few cycles are uncertain for another reason. After 196 cycles the gap is 0.8 nm, roughly the size of a precursor molecule. Whether so narrow a slit fills at the normal rate, is bridged over or stays open is beyond a model with smooth fronts. The same doubt applies to the seam thickness. At cycle 200 the groove between the half cylinders is narrower than 0.8 nm up to a height of about 4 nm. The rapid rise of the seam, and with it the figure of 207 cycles, is therefore a result of the geometry that a real process need not follow.

A closed film is also not yet a good gate insulator. Leakage and breakdown depend on the thickness of the seam and on the electric field in the oxide there, which is concentrated below the metal edge that reaches down between the half cylinders. The 207 cycles found above secure a thickness of 5 nm under the stated assumptions; they do not by themselves secure a given breakdown voltage.

The values used here are collected in the numerical output below.

## Computed values

```
INPUTS
line spacing: 40.0 nm
advance of each front: 0.10 nm per cycle
MEETING OF THE FRONTS
closing of the gap: 0.20 nm per cycle
bare gap after 100 cycles: 20.0 nm
bare gap after 196 cycles: 0.8 nm
bare gap after 199 cycles: 0.2 nm
bare gap after 200 cycles: 0.0 nm
fronts meet after: 200 cycles
path of each front: 20.0 nm
one front crossing alone: 400 cycles
THICKNESS, EQUAL GROWTH ALONG ALL NORMALS
on the lines at meeting: 20.0 nm
mean at meeting: 15.71 nm
mean at meeting, grown numerically: 15.70 nm
seam after 200 cycles: 0.00 nm
seam after 201 cycles: 2.00 nm
seam after 206 cycles: 4.94 nm
seam after 207 cycles: 5.34 nm
seam after 207 cycles, grown numerically: 5.33 nm
at least 5 nm everywhere: 207 cycles
NEGLECTED EFFECTS
meeting if advance is 0.09 nm: 223 cycles
meeting if advance is 0.11 nm: 182 cycles
one line 30 cycles late: 215 cycles
both lines 30 cycles late: 230 cycles
starting strip 2 nm wide: 190 cycles
spacings 30 to 50 nm, bare after 200 cycles: 6.25 %
same spacings, widest gap closes: 250 cycles
random lines, bare after 200 cycles: 36.8 %
random lines, bare part down to 1 %: 922 cycles
point nuclei: 1e+11 per cm2
bare after 100 cycles, lines only: 50.0 %
bare after 100 cycles, with nuclei: 36.5 %
seam not reached by nuclei at 200 cycles: 28.5 %
```
